\section*{Divergence of the s1/2 Hyperfine Integral for a Point Nucleus}

\section{The borderline case}

Consider one electron bound to a fixed point charge $Ze$ that also carries a point magnetic dipole. Let $P(r)$ and $Q(r)$ be the large and small radial functions of an $s_{1/2}$ state, normalized by $\int_0^\infty(P^2+Q^2)\,dr=1$. To first order in the dipole, the hyperfine energy is proportional to
\begin{equation}
I=-\int_0^\infty \frac{PQ}{r^2}\,dr ,
\label{I}
\end{equation}
as shown in the next section. With $\zeta=Z\alpha$, $x=Zr/a_0$ and $\varepsilon=E/mc^2$ (rest energy included), the radial equations, also derived there, are
\begin{align}
\frac{dP}{dx}&=\frac{P}{x}+\left[\frac{\zeta}{x}+\frac{1+\varepsilon}{\zeta}\right]Q,\label{r1}\\
\frac{dQ}{dx}&=-\frac{Q}{x}-\left[\frac{\zeta}{x}-\frac{1-\varepsilon}{\zeta}\right]P.\label{r2}
\end{align}

Take $\zeta=\sqrt3/2$ and try $P=x^{1/2}e^{-x}$, $Q=-P/\sqrt3$, $\varepsilon=\tfrac12$. The left side of \eqref{r1} is $(\frac1{2x}-1)P$. The right side is
\[
\frac Px-\frac1{\sqrt3}\left[\frac{\sqrt3}{2x}+\sqrt3\right]P=\left(\frac1{2x}-1\right)P .
\]
In \eqref{r2} the left side is $-\frac1{\sqrt3}(\frac1{2x}-1)P$, and the right side is
\[
\left[\frac1{\sqrt3\,x}-\frac{\sqrt3}{2x}+\frac1{\sqrt3}\right]P
=-\frac1{\sqrt3}\left(\frac1{2x}-1\right)P .
\]
Both equations hold. The function has no node and is normalizable; it is the 1s state, with the unremarkable energy $mc^2/2$. Its hyperfine integrand, however, is
\[
-\frac{PQ}{x^2}=\frac{1}{\sqrt3}\,\frac{e^{-2x}}{x},
\]
and its integral diverges logarithmically at the origin. Cut off at $x=X$, it contains
\begin{equation}
\int_X^\infty\frac{e^{-2x}}{x}dx=-\ln(2X)-\gamma_E+2X+O(X^2),
\label{log}
\end{equation}
with $\gamma_E=0.5772$ Euler's constant. To obtain this, integrate by parts to get $-e^{-2X}\ln X+2\int_X^\infty e^{-2x}\ln x\,dx$. The last term equals $-\gamma_E-\ln2-2(X\ln X-X)$ up to $O(X^2\ln X)$, and $-e^{-2X}\ln X=-\ln X+2X\ln X+O(X^2\ln X)$. The terms in $X\ln X$ cancel. The terms in $X^2\ln X$ cancel too, since the derivative of the integral is $-e^{-2X}/X=-1/X+2-2X+\dots$, which contains no logarithm.

So at $Z\alpha=\sqrt3/2$, or $Z=118.68$, the energy is regular and the hyperfine integral is infinite. This charge is the boundary for all bound $s_{1/2}$ states: $I$ is finite below it and infinite at and above it.

\section{Where the integral and the equations come from}

\subsection{The hyperfine operator}

The electron has charge $-e$ with $e>0$, so its Hamiltonian contains $c\,\boldsymbol\alpha\cdot(\mathbf p+e\mathbf A)$. The vector potential of a dipole $\boldsymbol\mu$ is $\mathbf A=(\mu_0/4\pi)\,\boldsymbol\mu\times\mathbf r/r^3$. Cyclic permutation of the triple product gives
\begin{equation}
H'=ec\,\boldsymbol\alpha\cdot\mathbf A
=\frac{\mu_0ec}{4\pi r^2}\;\boldsymbol\mu\cdot(\hat{\mathbf r}\times\boldsymbol\alpha).
\end{equation}
For $s_{1/2}$ write
\begin{equation}
\psi=\frac1r\begin{pmatrix}P\,\Omega\\ iQ\,\Omega'\end{pmatrix},\qquad
\Omega=\frac{\chi}{\sqrt{4\pi}},\qquad \Omega'=-\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega ,
\end{equation}
with $\chi$ a constant two-component spinor. Since $\boldsymbol\alpha$ couples upper to lower components,
\[
r^2\psi^\dagger(\hat{\mathbf r}\times\boldsymbol\alpha)\psi
=-iPQ\,\Omega^\dagger(\hat{\mathbf r}\times\boldsymbol\sigma)(\boldsymbol\sigma\cdot\hat{\mathbf r})\Omega+\text{h.c.}
\]
Now use $\sigma_l\sigma_j=\delta_{lj}+i\epsilon_{ljm}\sigma_m$. The $\delta_{lj}$ part gives $\hat{\mathbf r}\times\hat{\mathbf r}=0$, and the rest gives
\[
(\hat{\mathbf r}\times\boldsymbol\sigma)(\boldsymbol\sigma\cdot\hat{\mathbf r})
=i\,\hat{\mathbf r}\times(\hat{\mathbf r}\times\boldsymbol\sigma)
=i\left[\hat{\mathbf r}(\hat{\mathbf r}\cdot\boldsymbol\sigma)-\boldsymbol\sigma\right].
\]
The angular average of $\hat r_i\hat r_j$ is $\delta_{ij}/3$, so this averages to $-\frac{2i}3\boldsymbol\sigma$. Multiplication by $-iPQ$ gives $-\frac23PQ\,\boldsymbol\sigma$, and the Hermitian conjugate doubles it. The effective spin operator is therefore
\begin{equation}
H_{\rm eff}=\frac{\mu_0ec}{4\pi}\,\frac43\,I\;\boldsymbol\mu\cdot\boldsymbol\sigma ,
\label{heff}
\end{equation}
where $\boldsymbol\sigma$ acts on $\chi$. The minus sign in \eqref{I} makes $I$ positive for the 1s state, in which $P$ and $Q$ have opposite signs.

\subsection{The radial equations}

Write $\varphi$ and $\eta_s$ for the upper and lower halves of $\psi$. The Dirac equation reads $(E+mc^2-V)\eta_s=c\,\boldsymbol\sigma\cdot\mathbf p\,\varphi$ and $(E-mc^2-V)\varphi=c\,\boldsymbol\sigma\cdot\mathbf p\,\eta_s$. A gradient acting on a radial function gives $\boldsymbol\sigma\cdot\mathbf p\,(P/r)\Omega=-i\hbar\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,(P/r)'\Omega=i\hbar(P/r)'\Omega'$. For the lower half, the curl of a radial vector field vanishes and only its divergence remains:
\[
\boldsymbol\sigma\cdot\mathbf p\,\frac{iQ}{r}\Omega'
=-\hbar\,\nabla\cdot\left(\hat{\mathbf r}\frac Qr\right)\Omega
=-\frac{\hbar}{r}\left(Q'+\frac Qr\right)\Omega .
\]
Hence
\begin{equation}
P'-\frac Pr=\frac{E+mc^2-V}{\hbar c}\,Q,\qquad
Q'+\frac Qr=-\frac{E-mc^2-V}{\hbar c}\,P .
\label{dim}
\end{equation}
For the point charge $V=-\zeta\hbar c/r$. Because $a_0=\hbar/(\alpha mc)$, the unit of length $a_0/Z$ equals $\hbar/(\zeta mc)$, and \eqref{dim} becomes \eqref{r1} and \eqref{r2}.

\section{Behaviour at the nucleus, with the first correction}

The origin is a regular singular point, so there are solutions of the form
\[
P=x^{\gamma}(p_0+p_1x+\dots),\qquad Q=x^{\gamma}(q_0+q_1x+\dots),
\]
with convergent power series. Equating the coefficients of $x^{\gamma+k-1}$ gives
\begin{align}
(\gamma+k-1)p_k-\zeta q_k&=\frac{1+\varepsilon}{\zeta}\,q_{k-1},\label{k1}\\
\zeta p_k+(\gamma+k+1)q_k&=\frac{1-\varepsilon}{\zeta}\,p_{k-1}.\label{k2}
\end{align}

\paragraph{Leading order.} For $k=0$ the right sides vanish. A nonzero solution needs $(\gamma-1)(\gamma+1)+\zeta^2=0$, so the exponents are $\pm\gamma$ with
\begin{equation}
\gamma=\sqrt{1-\zeta^2}.
\end{equation}
On the branch $+\gamma$,
\begin{equation}
q_0=-s\,p_0,\qquad s=\frac{1-\gamma}{\zeta}=\frac{\zeta}{1+\gamma},
\end{equation}
the two forms of $s$ being equal because $(1-\gamma)(1+\gamma)=\zeta^2$. The coefficient $p_0$ cannot vanish in a bound state: $q_0$ would vanish with it, and since the determinant of \eqref{k1}, \eqref{k2} is $(\gamma+k)^2-\gamma^2>0$ for $k\ge1$, so would every later coefficient.

\paragraph{First correction.} For $k=1$ the determinant is $1+2\gamma$, and Cramer's rule gives
\begin{align*}
\frac{p_1}{p_0}&=\frac1{1+2\gamma}\left[-\frac{(\gamma+2)(1+\varepsilon)}{1+\gamma}+1-\varepsilon\right],\\
\frac{q_1}{q_0}&=-\frac1{1+2\gamma}\left[\frac{\gamma(1-\varepsilon)}{1-\gamma}+1+\varepsilon\right],
\end{align*}
where $s/\zeta=1/(1+\gamma)$ and $\zeta s=1-\gamma$ were used. Adding the two,
\begin{equation}
-\frac{PQ}{x^2}=s\,p_0^2\,x^{2\gamma-2}\left[1+c_1x+O(x^2)\right],
\label{near}
\end{equation}
\begin{equation}
c_1=\frac1{1+2\gamma}\left[-\frac{(1+\varepsilon)(3+2\gamma)}{1+\gamma}+\frac{(1-\varepsilon)(1-2\gamma)}{1-\gamma}\right].
\label{c1}
\end{equation}
At $\gamma=\frac12$ this is $c_1=-\frac43(1+\varepsilon)$. For the 1s state of the first section, $\varepsilon=\frac12$ and $c_1=-2$, in agreement with the expansion of $e^{-2x}$.

The energy enters through $c_1$ and higher terms, not through the leading power. That power is common to all $s_{1/2}$ bound states, which is why they share one threshold. The integral of $x^{2\gamma-2}$ converges at zero if and only if $2\gamma-1>0$. The correction behaves as $x^{2\gamma-1}$ and is integrable for every $\gamma>0$. Bound-state functions decay exponentially at large $x$, so the origin decides:
\begin{equation}
I<\infty\iff\gamma>\tfrac12\iff Z\alpha<\frac{\sqrt3}{2}.
\label{crit}
\end{equation}
The leading coefficient $s\,p_0^2$ is positive, so the integrand keeps one sign near the origin and nothing can cancel the divergence. Numerical integration of the radial equations from a generic starting ratio $Q/P$ gives the power $-0.6325$ at the 2s energy for $Z=100$ and $-1.1804$ at the 1s energy for $Z=125$. The first lies above $-1$, the second below.

\paragraph{The other branch.} The solution $x^{-\gamma}$ has norm density $x^{-2\gamma}$, which is not integrable at zero for $\gamma\ge\frac12$, so normalization excludes it. For $\gamma<\frac12$ it becomes square-integrable, and the point-charge problem then needs an extra rule to select its solution. The usual energy formula takes the less singular branch $x^\gamma$, continued from smaller $Z$. An admixture of $x^{-\gamma}$ would not rescue $I$: it adds to the integrand a still stronger singularity $x^{-2\gamma-2}$, with the nonzero ratio $Q/P=-(1+\gamma)/\zeta$.

\section{The 1s state in closed form}

For the ground state try $P=x^\gamma e^{-x}$, $Q=-sP$, $\varepsilon=\gamma$. Equation \eqref{r1}, divided by $P$, requires
\[
\frac\gamma x-1=\frac1x-\frac{s\zeta}{x}-\frac{s(1+\gamma)}{\zeta}
=\frac1x-\frac{1-\gamma}{x}-1 ,
\]
which holds. Equation \eqref{r2} requires $-s(\frac\gamma x-1)=\frac{s-\zeta}{x}+\frac{1-\gamma}\zeta$. The constant terms agree by the definition of $s$, and the $1/x$ terms agree because $s(1+\gamma)=\zeta$.

Restoring units, $dr/r^2=(Z/a_0)\,dx/x^2$, while the normalization integral carries $a_0/Z$. Therefore
\[
I=\frac{Z^2}{a_0^2}\,\frac{s}{1+s^2}\,
\frac{\int_0^\infty x^{2\gamma-2}e^{-2x}dx}{\int_0^\infty x^{2\gamma}e^{-2x}dx}
=\frac{Z^2}{a_0^2}\,\frac{s}{1+s^2}\,\frac{4}{2\gamma(2\gamma-1)} .
\]
The last step uses $\int_0^\infty x^{a-1}e^{-2x}dx=2^{-a}\Gamma(a)$ and $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$, and requires $\gamma>\frac12$. From $s^2=(1-\gamma)/(1+\gamma)$ follows $1+s^2=2/(1+\gamma)$ and $s/(1+s^2)=\zeta/2$. Thus
\begin{equation}
I=\frac{\alpha Z^3}{a_0^2}\,F,\qquad F=\frac{1}{\gamma(2\gamma-1)} .
\label{F}
\end{equation}

\paragraph{Weak field.} For small $\zeta$, $\gamma\simeq1-\zeta^2/2$ and $F=1+\frac32\zeta^2+O(\zeta^4)$. With $F=1$ and $c\alpha=\hbar/(ma_0)$, the coefficient in \eqref{heff} becomes
\[
\frac{\mu_0ec}{3\pi}\,\frac{\alpha Z^3}{a_0^2}
=\frac{\mu_0e\hbar Z^3}{3\pi ma_0^3}
=\frac{2\mu_0}{3}\,\mu_B\,\frac{Z^3}{\pi a_0^3},\qquad \mu_B=\frac{e\hbar}{2m},
\]
which is the Fermi contact interaction with the nonrelativistic density at the nucleus.

\paragraph{Near the threshold.} Let $\eta=\frac34-\zeta^2$, so that $\gamma^2=\frac14+\eta$. Then
\begin{equation}
\gamma=\tfrac12\sqrt{1+4\eta}=\tfrac12+\eta-\eta^2+O(\eta^3),
\label{gexp}
\end{equation}
and $\gamma(2\gamma-1)=2\gamma^2-\gamma=\eta+\eta^2+O(\eta^3)$. Inverting,
\begin{equation}
F=\frac1\eta-1+O(\eta).
\label{Fexp}
\end{equation}
The energy $mc^2\gamma$ passes smoothly through $\eta=0$, while the hyperfine factor has a simple pole there. For $Z=118$, $\zeta=118/137.036$ gives $\eta=0.008528$. The leading term is $117.3$ and the corrected value $116.3$, equal to the exact $F$ to the digits shown. For $Z=110$, $\eta=0.1057$ gives $9.46$ and then $8.46$, against the exact $8.70$; the correction reduces the error, relative to the exact value, from 9\% to 3\%.

The 1s energy stays real until $\gamma$ reaches zero at $\zeta=1$, or $Z=137.04$. Beyond that the exponents are imaginary and $mc^2\gamma$ is no longer a real energy. At the hyperfine threshold the total energy is $255.5$ keV, half the rest energy. Among integers, $Z=118$ is the last with finite $I$, and $Z=137$ the last with a real 1s energy.

\section{Which radii contribute}

Put $\delta=2\gamma-1$ and keep only $r>R$ in the 1s integral, with $X=ZR/a_0$. The normalization stays that of the full point-nucleus state, so
\begin{equation}
F_{\rm out}=\frac{2^{1+\delta}}{\Gamma(2+\delta)}\int_X^\infty x^{\delta-1}e^{-2x}dx .
\label{Fout}
\end{equation}
For $\delta\neq0$ and $\delta>-1$, integrate by parts:
\[
\int_X^\infty x^{\delta-1}e^{-2x}dx
=-\frac{X^\delta e^{-2X}}{\delta}+\frac2\delta\int_X^\infty x^\delta e^{-2x}dx .
\]
The remaining integral is $2^{-1-\delta}\Gamma(1+\delta)-X^{1+\delta}/(1+\delta)+O(X^{2+\delta})$. The terms in $X^{1+\delta}$ combine as $\frac2\delta\left(1-\frac1{1+\delta}\right)=\frac2{1+\delta}$. Hence
\begin{equation}
F_{\rm out}=\frac{2}{\delta(1+\delta)}
-\frac{2^{1+\delta}}{\Gamma(2+\delta)}\left[\frac{X^\delta}{\delta}-\frac{2X^{1+\delta}}{1+\delta}+O(X^{2+\delta})\right].
\label{outexp}
\end{equation}
The constant is $1/[\gamma(2\gamma-1)]$. For $\delta>0$ the bracket vanishes as $X\to0$ and the constant is the integral itself. For $\delta<0$ the bracket diverges. The closed form \eqref{F} then gives a finite negative number, which is the constant term of an expansion and not the value of a positive, infinite integral.

For $\delta>0$, dividing the bracketed part by the constant gives the fraction of $F$ that comes from $r<R$:
\begin{equation}
f_{\rm in}=\frac{(2X)^\delta}{\Gamma(1+\delta)}\left[1-\frac{2\delta X}{1+\delta}+O(X^2)\right].
\label{fin}
\end{equation}
Take the round value $R=7$ fm. At $Z=118$, $X=118\times7/52917.7=0.01561$ and $\delta=2(0.50846)-1=0.0169$. Then $(2X)^\delta=0.943$ and $\Gamma(1+\delta)=0.991$, so $f_{\rm in}=0.952$. Of $F=116.3$, only about $5.6$ comes from outside the sphere. The leading form of \eqref{fin} also locates the median radius. Setting $f_{\rm in}=\frac12$ gives $2X\simeq(0.495)^{1/0.0169}\approx10^{-18}$, a radius of order $10^{-16}$ fm. The large point-nucleus value at $Z=118$ thus comes mainly from distances at which the model has no physical meaning. At $Z=80$ the inside fraction is $0.10$, and at $Z=50$ it is $0.025$.

At the threshold, \eqref{log} gives $F_{\rm out}=2[-\ln(2X)-\gamma_E+2X+O(X^2)]$. As $X\to0$, its rise for each tenfold reduction of $R$ tends to $2\ln10=4.605$. Above it, each successive decade contributes $10^{-\delta}=10^{1-2\gamma}$ times as much as the one before, by the leading term of \eqref{outexp}.

\section{A nucleus of finite size}

Spread the charge uniformly over a sphere of radius $R$ and keep the point dipole at its centre. The potential at the centre is now finite, $V(0)=-3\zeta\hbar c/(2R)$. With $P\simeq pr$ and $Q\simeq qr^2$, the second of equations \eqref{dim} gives $3q=-[E-mc^2-V(0)]\,p/(\hbar c)$. Hence $PQ/r^2\propto r$ near the origin, and the integral converges for either sign of $\delta$. Spreading the charge thus removes the divergence even though the dipole is still a point. The divergence needs both idealizations: if instead the charge stays a point and the dipole is spread uniformly over the sphere, $\mathbf A\propto\boldsymbol\mu\times\mathbf r/R^3$ inside, the integrand there is $-PQ\,r/R^3\propto r^{2\gamma+1}$, and the integral is again finite.

Numerical solutions for $R=7$ fm give, for the 1s state:
\begin{center}
\begin{tabular}{rrrr}
$Z$ & $F_{\rm out}$ & $F_{\rm sphere}$ & $E$ (keV)\\
80 & 1.78 & 1.79 & 414.9\\
100 & 2.81 & 2.80 & 349.8\\
118 & 5.63 & 5.14 & 262.9\\
119 & 5.93 & 5.36 & 256.9\\
125 & 8.52 & 6.98 & 217.3\\
137 & 43.6 & 12.9 & 112.2
\end{tabular}
\end{center}
From $Z=118$ to $119$ the sphere value rises by 4\%, with no trace of the pole. The cut-off estimate is within 10\% of the sphere value up to $Z=118$, but at $Z=137$ it is too large by a factor of 3.4. A reason for mistrusting it there can be read from the exponents. Outside the sphere the solution mixes $x^\gamma$ and $x^{-\gamma}$. If the two are comparable at $x=X$, their ratio at $x\sim1$ is of order $X^{2\gamma}$. At $Z=137$, $\gamma=11.71/511.0=0.023$ and $X=0.018$, so this ratio is about $0.8$: the finite size changes the wave function throughout the ion. The energy shows the same sensitivity, $112.2$ keV for the sphere against $11.7$ keV for the point charge.

The limit $R\to0$ shows the threshold again. For $x\ll\zeta^2$ the mass and energy terms in \eqref{dim} are negligible beside $V$, as \eqref{r1} and \eqref{r2} show, and the equations then depend on $r/R$ alone. Matching to $x^\gamma$ outside then makes $P$ and $Q$ equal to $X^\gamma$ times functions of $r/R$, so the region $r\sim R$ contributes to $\int PQ\,x^{-2}dx$ an amount proportional to $X^{2\gamma-1}=X^\delta$. To leading order
\begin{equation}
F_{\rm sphere}\simeq B+A\,X^\delta ,
\end{equation}
with $A$ and $B$ independent of $R$. This form holds for $\delta\neq0$ and $\gamma>\frac14$. At $\delta=0$ the power is replaced by a logarithm. For $\gamma<\frac14$ ($Z\ge133$) the relative correction of order $X^{2\gamma}$ gives a term $X^{4\gamma-1}$ that also diverges and outgrows $B$, so only the leading term $A\,X^\delta$ is meaningful there. For $R=7,\ 0.7,\ 0.07,\ 0.007$ fm the computed values are
\begin{align*}
Z=80:&\quad 1.7896,\ 1.9311,\ 1.9641,\ 1.9720;\\
Z=125:&\quad 6.98,\ 17.15,\ 33.01,\ 57.02 .
\end{align*}
At $Z=80$, $\delta=0.624$. The distances from the point value $1.9744$ are $0.185$, $0.043$, $0.010$ and $0.002$, shrinking by about $10^{-0.624}=0.24$ per decade. At $Z=125$, $\delta=-0.180$. The increments are $10.2$, $15.9$ and $24.0$, with ratios $1.56$ and $1.51$; at much smaller radii the computed ratio is $1.5149$, equal to $10^{1-2\gamma}$ to the digits printed. Below the threshold $F_{\rm sphere}$ tends to the point value as $R\to0$, but the radius is a small correction only when $X^\delta\ll1$: for $R=7$ fm it lowers $F$ by 9\% of the point value at $Z=80$, while at $Z=118$, where $(2X)^\delta=0.943$, it lowers $F$ from $116.3$ to $5.14$. For $\sqrt3/2<Z\alpha<1$, $F_{\rm sphere}$ grows without bound as $R\to0$, and no finite point-nucleus value exists to be corrected.

The numerical check checks the angular factor, the 1s closed form, the power laws and the cut-off formula numerically. All of this concerns the first-order energy of a one-electron ion with an infinitely heavy nucleus; radiative corrections and other electrons are left out. The sphere values are model numbers for one fixed radius and a point dipole, not predictions for particular nuclei: $R=8$ fm lowers $F_{\rm sphere}$ from $5.14$ to $4.90$ at $Z=118$ and from $12.9$ to $11.6$ at $Z=137$, and spreading the magnetization uniformly over the 7 fm sphere lowers it from $1.79$ to $1.76$ at $Z=80$ and from $5.14$ to $4.78$ at $Z=118$.

\section*{Computed results}
\begin{verbatim}
inverse fine-structure constant: 137.036
electron rest energy: 510.999 keV
Bohr radius: 52917.7 fm; chosen nuclear radius R: 7.0 fm
angular factor multiplying P Q: -1.3333
hyperfine limit sqrt(3)/2: Z alpha = 0.86603
hyperfine limit: Z = 118.68
energy limit: Z = 137.04
1s total energy at hyperfine limit: 255.5 keV
1s binding at hyperfine limit: 255.5 keV
1s total energy, point, Z=137: 11.71 keV
power of r in PQ/r^2, 2s, Z=100, numerical: -0.6325
power of r in PQ/r^2, 1s, Z=125, numerical: -1.1804
Z=80: F point by shooting 1.97442
Z=100: F point by shooting 3.98021
Point nucleus: Z, Z alpha, gamma, F, fraction of F from r<R
  50  0.36487  0.93106  1.2458  0.0251
  80  0.58379  0.81191  1.9744  0.0999
  100  0.72974  0.68373  3.9802  0.2938
  110  0.80271  0.59637  8.6997  0.5471
  118  0.86109  0.50846  116.2837  0.9516
R = 7 fm: Z, X, F_out (cut-off), F sphere, 1s total energy in keV
  80  0.01058  1.777  1.790  414.94
  100  0.01323  2.811  2.796  349.79
  118  0.01561  5.629  5.140  262.93
  119  0.01574  5.930  5.356  256.93
  125  0.01654  8.522  6.977  217.27
  137  0.01812  43.577  12.946  112.21
Shrinking sphere: R in fm, F at Z=80, F at Z=125
  7.000  1.7896  6.977
  0.700  1.9311  17.147
  0.070  1.9641  33.005
  0.007  1.9720  57.021
gain in F per decade of cut-off at the limit: 4.6052
growth of gains per decade, Z=125, sphere: 1.5149
growth of gains, 10^(1-2 gamma), Z=125: 1.5149
\end{verbatim}
